Dipole-assisted tunnelling through an alumina barrier with adsorbed acetate

PROBLEM

A tunnel stack consists of a metal electrode, an alumina film and a second metal electrode. Acetate is adsorbed on the alumina surface that faces the second electrode, with areal density n = 10¹⁴ cm⁻². An electron that crosses the film can excite a vibration of an adsorbed molecule through the electric field of its oscillating dipole. This opens an additional channel and produces a step ΔG in the differential conductance.

The stack and the molecule are represented by a model with the following assumed parameters.

Barrier height above the Fermi level: φ = 2 eV
Barrier thickness: d = 2 nm
Relative permittivity at the vibrational frequencies: ε_r = 3
Smallest lateral distance between electron path and dipole: r₀ = 0.15 nm
Electron mass in the barrier: the free-electron mass m

Mode A of the molecule is a harmonic oscillator with assumed wavenumber 1400 cm⁻¹, reduced mass μ = 7 amu and effective charge q = 0.5 e. Its oscillating dipole is normal to the interface. Mode B has an assumed wavenumber of 2800 cm⁻¹, and its dipole is tilted by an assumed angle θ = 60° from the normal. For light polarised along its own dipole, mode B is assumed to have the same integrated infrared absorption cross-section as mode A.

(a) Derive the relative step ΔG/G, where G is the elastic conductance.
(b) Find the threshold voltage and ΔG/G for mode A.
(c) Express ΔG/G through the infrared strength normal to the interface, and find the step for mode B.
(d) Find how the step of mode A responds to the choice of r₀.

Conventions and premises. SI units are used; e > 0 is the elementary charge and the electron carries −e. The permittivity is ε = ε_r ε₀. The z axis points from the surface of the second electrode, z = 0, into the barrier, which fills 0 < z < d. The temperature is zero, and each molecule is in its vibrational ground state |0⟩ before a tunnelling event. The barrier is rectangular, and the changes of its height by the applied voltage and by the energy loss ħω are left out. Electrons cross along straight lines parallel to z, and the molecular coordinate is held fixed during a crossing. The image in the electrode next to the molecule is kept; images in the far electrode are left out. The static part of the molecular dipole is absorbed in φ, so that p_z below denotes the oscillating part, with ⟨0|p_z|0⟩ = 0.

SOLUTION

1. Potential of the dipole and its image

Place a dipole p_z at height a above the metal surface. A normal dipole has an image of equal size and equal direction at height −a. At lateral distance r the potential of the pair is

V = (p_z/4πε) { (z − a)/[(z − a)² + r²]^(3/2) + (z + a)/[(z + a)² + r²]^(3/2) }.

It vanishes at z = 0, as the metal surface requires. The molecule sits next to the electrode, so a is taken to zero at fixed r. The two terms become equal, and the potential energy of the electron, U = −eV, is

U(r, z) = −2 e p_z z / [4πε (z² + r²)^(3/2)].   (1)

A dipole parallel to the surface has an image of opposite direction. In the same limit the two potentials cancel. Therefore the normal component p_z alone enters the coupling.

2. Change of the tunnelling amplitude

In the WKB approximation the tunnelling amplitude is

T ∝ exp{ −∫₀ᵈ √(2m[φ + U(r, z)]) dz/ħ }.

The elastic rate is proportional to |T|², so the exponent of the amplitude contains the decay integral once. Let κ = √(2mφ)/ħ. To first order in U/φ,

√(2m[φ + U])/ħ = κ + κU/(2φ).

With T₀ for the amplitude at U = 0, expansion of the exponential to the same order gives

T = T₀ [1 − (κ/2φ) ∫₀ᵈ U(r, z) dz].   (2)

The integral over the barrier follows from

∫₀ᵈ z dz/(z² + r²)^(3/2) = 1/r − 1/√(r² + d²) ≡ g(r).   (3)

Insertion of (1) and (3) into (2) yields

T = T₀ [1 + κ e p_z g(r)/(4πεφ)].

The quantity p_z is still an operator on the vibrational state. Since ⟨1|0⟩ = 0, the amplitude for leaving the molecule in its first excited state is

⟨1|T|0⟩ = T₀ Λ g(r),  Λ = κ e ⟨1|p_z|0⟩/(4πεφ).   (4)

Here Λ is a length and g an inverse length, so their product is a pure number. The elastic amplitude ⟨0|T|0⟩ equals T₀ to this order, because ⟨0|p_z|0⟩ = 0.

3. From the amplitude to the conductance step

Take the densities of states of both electrodes and |T₀|² as constant over the energy window of width eV_b, where V_b is the applied voltage. In the elastic channel every occupied state in this window has an empty final state at the same energy. The elastic current is therefore proportional to |T₀|² eV_b.

In the inelastic channel the final energy lies lower by ħω. The Pauli principle requires that this final state be empty, which leaves a window of width eV_b − ħω when eV_b > ħω, and none otherwise. For a path at distance r from one molecule, the inelastic current is thus proportional, with the same factor, to |T₀|² Λ² g² (eV_b − ħω). Its derivative with respect to V_b jumps at

V_b = ħω/e   (5)

by the fraction Λ² g² of the elastic conductance on that path.

Let the elastic conductance per area be G/A, with A the junction area. One molecule contributes (G/A) ∫ Λ² g² d²r. Final states in which different molecules are excited are orthogonal, so the contributions of the nA molecules add as probabilities, even where their regions of influence overlap. Hence

ΔG/G = 2πn Λ² ∫ g(r)² r dr, with r from r₀ to ∞.   (6)

4. The lateral integral

Set t = r/d and s = r₀/d. The integral in (6) becomes the pure number

L(s) = ∫ₛ^∞ t [1/t − 1/√(t² + 1)]² dt.

Expansion of the square gives the integrand

1/t − 2/√(t² + 1) + t/(t² + 1),

whose antiderivative is

F(t) = ln t − 2 arsinh t + ½ ln(1 + t²).

For t → ∞, arsinh t approaches ln(2t), and F approaches −2 ln 2. Thus L(s) = −2 ln 2 − F(s), or

L(s) = ln(d/r₀) − 2 ln 2 + 2 arsinh(r₀/d) − ½ ln(1 + r₀²/d²).   (7)

For r₀/d → 0 this tends to ln(d/r₀) − ln 4 = ln[d/(4r₀)]. The logarithm comes from the region r₀ < r < d, where replacing g by 1/r and cutting the integral at r = d would give ln(d/r₀). The constant −ln 4 is lost in that replacement and is retained here.

Since κ² = 2mφ/ħ², equations (4), (6) and (7) combine to

ΔG/G = n [4πm e²/(ħ²φ(4πε)²)] |⟨1|p_z|0⟩|² L(r₀/d).   (8)

This is the Scalapino–Marcus intensity with the lateral integral evaluated in full. To check the units, note that e p_z/(4πε) is an energy times an area. The factor m/(ħ²φ) is the inverse of an energy squared times an area. Their combination in (8) is an area, and multiplication by n leaves a pure number. This completes part (a).

5. Numbers for mode A

The angular frequency is ω_A = 2πc × 1400 cm⁻¹ = 2.64 × 10¹⁴ s⁻¹. The quantum and the threshold voltage (5) are

ħω_A = 174 meV,  V_b = 174 mV.

For a harmonic oscillator with displacement x the transition element is ⟨1|x|0⟩ = √(ħ/(2μω_A)). With μ = 7 amu = 1.16 × 10⁻²⁶ kg this gives

⟨1|x|0⟩ = 0.0415 Å.

The transition dipole follows from p_z = qx:

⟨1|p_z|0⟩ = 0.5 e × 0.0415 Å = 0.0207 e Å = 3.32 × 10⁻³¹ C m.

The coupling strength is

e⟨1|p_z|0⟩/(4πε) = 9.95 × 10⁻⁴ eV nm².

The decay constant is κ = √(2mφ)/ħ = 7.25 nm⁻¹. Equation (4) then gives

Λ = (7.25 nm⁻¹)(9.95 × 10⁻⁴ eV nm²)/(2 eV) = 0.00361 nm.

The ratio of lengths is r₀/d = 0.0750. The terms of (7) are

ln(d/r₀) = 2.59,
−2 ln 2 = −1.39,
2 arsinh(r₀/d) = 0.150,
−½ ln(1 + r₀²/d²) = −0.00280,

and their sum is L = 1.35.

The areal density is n = 1.00 nm⁻². Equation (6) therefore gives

ΔG/G = 2π (1.00 nm⁻²)(0.00361 nm)² × 1.35 = 1.10 × 10⁻⁴.

In per cent, the step of mode A is 0.0110 % of the elastic conductance. This answers part (b).

Two properties of this result can be obtained from the same formulas. First, the part of L that comes from r > d is L(1) = 0.0299, which is 2.2 % of the total. The mean spacing n^(−1/2) = 1.00 nm is smaller than d, so the regions of influence of neighbouring molecules overlap. Their contributions still add, by the orthogonality used in step 3.

Second, the expansion in U/φ can be checked. At fixed r the magnitude of (1) is largest at z = r/√2, where z/(z² + r²)^(3/2) = 2/(3√3 r²). With the transition dipole in place of p_z, the largest magnitude at r = r₀ is

|U| = 4e⟨1|p_z|0⟩/(3√3 × 4πε r₀²) = 34.1 meV,

to be compared with φ = 2 eV. If the square root in the WKB exponent is kept unexpanded for this value of the dipole, and the resulting change of the exponent is used as the amplitude, the integrated step changes by less than 1 %.

6. Relation to infrared absorption

Let light of field amplitude E₀ be polarised along z and act on a molecule in |0⟩. The field at the molecule is taken as the vacuum field, without a local-field factor. The interaction −p_z E₀ cos(ωt) gives, by Fermi's golden rule, the excitation rate

W = (2π/ħ²) |⟨1|p_z|0⟩E₀/2|² δ(ω − ω₁₀),

where ω₁₀ is the vibrational angular frequency. The absorbed power is ħωW and the incident intensity is ½ε₀cE₀². Their ratio is the absorption cross-section. Its integral over angular frequency defines the infrared strength normal to the interface:

S_z = πω₁₀ |⟨1|p_z|0⟩|²/(ħε₀c).   (9)

For the harmonic mode A, insertion of |⟨1|p_z|0⟩|² = q²ħ/(2μω_A) gives S_z = πq²/(2με₀c). Its value is

S_z(A) = 3.27 × 10⁻⁶ cm² s⁻¹.

Solving (9) for the squared dipole element and inserting it in (8) gives

ΔG/G = n m e² c S_z L/(4π²ħφ ε_r² ε₀ ω₁₀).   (10)

For fixed barrier parameters and fixed r₀, the step is proportional to the squared normal transition dipole. In terms of the integrated cross-section it is proportional to S_z/ω₁₀. Two modes with equal S_z but different frequencies thus have different steps, and the mode of lower frequency has the larger one.

7. Numbers for mode B

For light polarised along its own dipole, mode B has the strength S_z(A). For light polarised along z, the component of the dipole is smaller by cos θ, and the strength is smaller by cos²θ:

S_z(B) = cos²(60°) × 3.27 × 10⁻⁶ cm² s⁻¹ = 8.17 × 10⁻⁷ cm² s⁻¹.

Equation (10) gives the ratio of the steps,

(ΔG/G)_B/(ΔG/G)_A = cos²θ × ω_A/ω_B = 0.250 × 1400 cm⁻¹/2800 cm⁻¹ = 0.125.

The step of mode B is therefore

(ΔG/G)_B = 1.38 × 10⁻⁵,

and it appears at V_b = ħω_B/e = 347 mV. The tilt reduces both the infrared strength and the step by cos²θ. The higher frequency reduces the step further, because a smaller transition dipole suffices to produce the same integrated cross-section. This answers part (c).

8. Dependence on the lateral cutoff

The length r₀ enters through L alone. Two further assumed values give, together with the value used above, the following results for mode A.

r₀ = 0.10 nm: ln(d/r₀) = 3.00, L = 1.71, ΔG/G = 1.40 × 10⁻⁴
r₀ = 0.15 nm: ln(d/r₀) = 2.59, L = 1.35, ΔG/G = 1.10 × 10⁻⁴
r₀ = 0.20 nm: ln(d/r₀) = 2.30, L = 1.11, ΔG/G = 9.08 × 10⁻⁵

Doubling r₀ from 0.10 nm to 0.20 nm multiplies the step by 0.650. At r₀ = 0.15 nm, use of ln(d/r₀) in place of L would multiply the step by 1.92. The constant term in (7) therefore has to be kept for these lengths. The ratio between modes A and B is unaffected by r₀, because both steps contain the same L. This answers part (d).

RESULT

For the model stack with 10¹⁴ acetate molecules per cm², mode A gives ΔG/G = 1.10 × 10⁻⁴ at 174 mV, and mode B gives ΔG/G = 1.38 × 10⁻⁵ at 347 mV.